# Zhdanov closure modulo three and the fifteen-bilayer period of 15R-SiC

## 1. Symmetry fixes the form of the rule

Silicon carbide polytypes are built from identical bilayers, each displaced sideways from the one below. Every bilayer has the same two-dimensional lattice $L$, generated by vectors $\mathbf a_1,\mathbf a_2$ of length $a$ at $120^\circ$. Write $\mathbf u\equiv\mathbf v$ when two in-plane vectors differ by a vector of $L$. Two bilayers whose displacements are equivalent in this sense lie directly above one another.

Let $R$ be a rotation by $120^\circ$ about the stacking axis $\hat{\mathbf z}$. Suppose that a threefold axis through an atom of one bilayer is also a threefold axis of the next. The displacement $\mathbf s$ between them must then satisfy $R\mathbf s\equiv\mathbf s$. Rotating again gives $R^2\mathbf s\equiv\mathbf s$. Three in-plane vectors of equal length at $120^\circ$ add to zero, so

$$\mathbf 0=\mathbf s+R\mathbf s+R^2\mathbf s\equiv 3\mathbf s .$$

Three equal steps therefore return the stack to its starting position. Whatever the order of forward and backward steps, the final sideways position depends only on the net number of steps modulo three. A block of bilayers either closes by itself or closes after three repetitions.

To find the possible steps, put $\mathbf s=x\mathbf a_1+y\mathbf a_2$. Since $R\mathbf a_1=\mathbf a_2$ and $R\mathbf a_2=-\mathbf a_1-\mathbf a_2$,

$$R\mathbf s-\mathbf s=-(x+y)\mathbf a_1+(x-2y)\mathbf a_2 .$$

Both coefficients must be integers. Their sum is $-3y$, so $y=n/3$ with $n$ an integer, and $x$ equals $-n/3$ up to an integer. There are thus three classes. One is zero; the other two are represented by $+\mathbf s$ and $-\mathbf s$, where from now on

$$\mathbf s=\frac{2\mathbf a_1+\mathbf a_2}{3}.$$

Because $3\mathbf s\equiv\mathbf 0$, we also have $-\mathbf s\equiv2\mathbf s$.

## 2. Why bonding selects the two nonzero steps

Take as the repeating unit a silicon atom with a carbon atom vertically above it. One sheet of such pairs contains one Si sheet and one C sheet and counts as one bilayer. Successive Si sheets are a height $h$ apart, and each carbon lies $3h/4$ above its silicon. The next Si sheet is therefore $h/4$ above the carbon.

If the next sheet is displaced by $+\mathbf s$, three of its atoms surround the carbon, at the sideways positions

$$\mathbf s,\qquad R\mathbf s=\frac{-\mathbf a_1+\mathbf a_2}{3}=\mathbf s-\mathbf a_1,\qquad R^2\mathbf s=\frac{-\mathbf a_1-2\mathbf a_2}{3}=\mathbf s-\mathbf a_1-\mathbf a_2 .$$

With $\mathbf a_1\cdot\mathbf a_2=-a^2/2$, their common sideways distance follows from

$$|\mathbf s|^2=\frac{4a^2+a^2+4\,\mathbf a_1\cdot\mathbf a_2}{9}=\frac{5a^2-2a^2}{9}=\frac{a^2}{3}.$$

The three slanted bonds have length $\sqrt{a^2/3+(h/4)^2}$, and the vertical bond has length $3h/4$. Replacing $\mathbf s$ by $-\mathbf s$ reverses the sideways parts of the three bonds and leaves their lengths unchanged. Both signs therefore give each carbon four silicon neighbours.

For rough SiC values $a=0.308$ nm and $h=0.252$ nm, the vertical and slanted bonds are both about $0.189$ nm. A zero step would put silicon only $h/4=0.063$ nm above carbon, one third of the bond length. Opening this gap to a full bond length does not help: the carbon would then have only two silicon neighbours, one below and one above, with the next ones $\sqrt{a^2+(0.189\ \text{nm})^2}\approx0.36$ nm away. A zero step cannot give fourfold coordination and is therefore excluded.

## 3. Signed sequences and the Zhdanov symbol

Let $\sigma_k=+1$ or $-1$ be the sign of the $k$th step. The sideways positions obey

$$\mathbf p_{k}=\mathbf p_0+\mathbf s\sum_{j=1}^{k}\sigma_j .$$

Call the classes $\mathbf 0,\mathbf s,2\mathbf s$ by the letters A, B, C. A plus step advances the letter in the cycle A→B→C→A, and a minus step moves it back.

A Zhdanov symbol $n_1n_2\ldots n_{2q}$ lists the lengths of consecutive runs of equal sign. We take the first run as positive. The number of entries is even, so that the block can be repeated with its signs unchanged. Define

$$N=n_1+n_2+\cdots+n_{2q},\qquad D=n_1-n_2+n_3-\cdots-n_{2q}.$$

$N$ is the number of bilayers in the block, and $D$ is the number of plus steps less the number of minus steps. Calling the first run negative would change $D$ to $-D$, which does not affect divisibility by three. Starting the block at another point of the periodic sequence, with every step keeping its sign, leaves the count of plus steps less minus steps unchanged, because the same signs are added in a different order. If the new first run is a minus run and is relabelled as positive, $D$ changes sign: 32 has $D=1$ and 23 has $D=-1$. Divisibility by three is the same in either case.

## 4. The closure rule

One block displaces the stack by

$$D\mathbf s=\frac{2D}{3}\mathbf a_1+\frac{D}{3}\mathbf a_2 .$$

This is a vector of $L$ if and only if both coefficients are integers. The second requires that 3 divide $D$, and the first is then an integer as well. Hence

$$\boxed{\text{one block closes}\iff D\equiv0\pmod 3.}$$

After $r$ blocks the displacement is $rD\mathbf s$, so closure requires 3 to divide $rD$. If 3 does not divide $D$, it must divide $r$, because 3 is prime. The least positive choice is $r=3$. Two blocks never suffice in this case.

Closure alone does not yet establish the shortest period, since the block might itself contain a repetition. We must ask which translations the whole crystal possesses.

## 5. The shortest period

Suppose that the crystal is unchanged by a translation that moves up by $m$ bilayers and sideways by $\mathbf v$. Then, for every $k$,

$$\mathbf p_{k+m}-\mathbf p_k\equiv\mathbf v .$$

Write the same condition for $k+1$ and subtract:

$$(\sigma_{k+m+1}-\sigma_{k+1})\,\mathbf s\equiv\mathbf 0 .$$

The bracket can be $0$, $2$ or $-2$. Since neither $2\mathbf s$ nor $-2\mathbf s$ belongs to $L$, it must be zero. Every translation of the crystal is thus a period of the sign sequence.

Let $P$ be the least period of that sequence. Any other period $m$ can be written $m=qP+r$ with $0\le r<P$. Removing $q$ shifts by $P$ leaves a shift by $r$, which is also a period. Because $P$ is least, $r=0$, and every period is a multiple of $P$. In particular $P$ divides $N$.

Call a block primitive if it is not a repetition of a shorter block. For such a block $P=N$, so every translation rises by $qN$ bilayers for some integer $q$, and its sideways part is equivalent to $qD\mathbf s$. It is purely vertical, up to a vector of $L$, exactly when 3 divides $qD$. The shortest vertical period is therefore

$$N_c=\begin{cases}N,&D\equiv0\pmod3,\\ 3N,&D\not\equiv0\pmod3.\end{cases}$$

The word primitive is needed. For the symbol 3232, with $N=10$ and $D=2$, the formula would give 30 bilayers, although the vertical period is 15. The symbol 323232 gives the right vertical period but hides the lattice type: it has $D=3$ and closes after one writing of its 15 steps, but the crystal already has a translation, with a sideways part, after 5 bilayers. Its primitive block is 32, and the type of lattice must be read from that block.

The result was tested on all 245 primitive symbols with at most nine bilayers, counting different starting points separately. Their periods were found by comparing layer coordinates, without using $D$. In 79 cases one block sufficed and in 166 cases three were needed, in agreement with the rule each time.

## 6. The block 32

The symbol 32 means $+++--$, so

$$N=3+2=5,\qquad D=3-2=1 .$$

The block is primitive: five is prime, so a shorter repeating block could have only one step, and the signs would then all be equal. Since 3 does not divide 1, the vertical period is $3\times5=15$ bilayers.

The letters show this directly. From A, three plus steps lead to B, C and A; two minus steps then lead to C and B. The second block starts at B, the third at C, and the fourth at A:

$$\text{ABCAC}\;|\;\text{BCABA}\;|\;\text{CABCB}\;|\;\text{A}\ldots$$

The three blocks have the same internal sequence of signs. They differ by a sideways displacement, and this is why the crystal has a translation after 5 bilayers but no vertical one until 15.

The number five does not by itself force the tripling. The block 41 also has five bilayers, but $D=4-1=3$. Its letters are ABCAB, and the next letter is A, so it closes at once. This is a statement about a possible stacking, not a claim that such a crystal is found.

Other symbols give:

| Symbol | $N$ | $D$ | Vertical period |
|---|---:|---:|---:|
| 22 | 4 | 0 | 4 |
| 33 | 6 | 0 | 6 |
| 21 | 3 | 1 | 9 |
| 43 | 7 | 1 | 21 |
| 3332 | 11 | 1 | 33 |

The first two are 4H and 6H. The last three are 9R, 21R and 33R. The number in such a name is the vertical period in bilayers, and the letter gives the lattice type.

## 7. Why the lattice is rhombohedral

For 32, one block gives a translation with sideways part $\mathbf s$ and height $H=5h$. Adding suitable vectors of $L$ gives two more translations of the same height:

$$\mathbf t_1=\mathbf s+H\hat{\mathbf z},\qquad
\mathbf t_2=R\mathbf s+H\hat{\mathbf z},\qquad
\mathbf t_3=R^2\mathbf s+H\hat{\mathbf z}.$$

They have equal lengths and equal mutual angles, because each is obtained from the previous one by the rotation $R$. From the expressions in section 2,

$$\mathbf t_1-\mathbf t_2=\mathbf a_1,\qquad \mathbf t_2-\mathbf t_3=\mathbf a_2,$$

$$\mathbf t_1+\mathbf t_2+\mathbf t_3=3H\hat{\mathbf z}=15h\,\hat{\mathbf z}.$$

These vectors generate all the translations. By section 5, a general translation is $q(\mathbf s+H\hat{\mathbf z})+n_1\mathbf a_1+n_2\mathbf a_2$ with integers $q,n_1,n_2$. It equals

$$q\mathbf t_1+n_1(\mathbf t_1-\mathbf t_2)+n_2(\mathbf t_2-\mathbf t_3),$$

an integer combination of the three. The lattice is therefore rhombohedral, which is the R in 15R.

The same argument holds for any primitive block with $D\not\equiv0\pmod3$. If $D\equiv2$, then $\mathbf s$ is replaced by $-\mathbf s$, and the lattice is turned by $180^\circ$ about the stacking axis.

**The cubic special case.** Pure 3C has no sign change and so no finite run lengths. Its primitive sign block is a single plus step, with $N=D=1$, and its vertical period is three bilayers. Its three vectors have $H=h$. If $h=a\sqrt{2/3}$, their squared length is $2a^2/3+a^2/3=a^2$, and their scalar products are $2a^2/3-a^2/6=a^2/2$. The angle between them is $60^\circ$, which makes the lattice face-centred cubic. A nonzero remainder thus gives a lattice of rhombohedral form, which at this special angle has the higher cubic symmetry.

## 8. Symmetry of the crystal, not only of its lattice

Atoms could in principle lower the symmetry of the lattice on which they are placed. Here the threefold axis survives: $R\mathbf s\equiv\mathbf s$, so a rotation about an A site maps each of the positions A, B and C to itself. A vertical mirror plane containing $\mathbf s$ also survives. It leaves $\mathbf s$ fixed and maps $\mathbf a_1$ to $\mathbf a_1+\mathbf a_2$ and $\mathbf a_2$ to $-\mathbf a_2$, so it preserves both $L$ and the three positions.

A $180^\circ$ rotation about the stacking axis changes $\mathbf s$ to $-\mathbf s$ and reverses every sign. A $60^\circ$ rotation does the same modulo $L$, since it is a $180^\circ$ rotation combined with a rotation by $-120^\circ$. For either to be a symmetry, even together with a translation, the reversed sequence must be a shifted copy of the original. A shift preserves the sum over a block, so this would require $-D=D$, or $D=0$. For 32, $D=1$, and both operations are excluded.

For 33, reversing the signs and shifting by three steps restores the sequence. 6H accordingly has a sixfold screw axis. The condition $D=0$ is necessary for such an axis, whereas closure needs only $D\equiv0\pmod3$. The block 41 has a hexagonal lattice but no sixfold axis.

## 9. Cell dimensions of 15R-SiC

The edge $a_R$ and angle $\alpha$ of the rhombohedral cell follow from two scalar products. The sideways parts of $\mathbf t_1$ and $\mathbf t_2$ have length $a/\sqrt3$ and make an angle of $120^\circ$, so

$$a_R^2=H^2+\frac{a^2}{3},\qquad
\mathbf t_1\cdot\mathbf t_2=H^2+\frac{a^2}{3}\left(-\frac12\right)=H^2-\frac{a^2}{6},$$

$$\cos\alpha=\frac{H^2-a^2/6}{H^2+a^2/3}.$$

With the rough inputs of section 2, $H=5\times0.252=1.260$ nm and the hexagonal cell height is $c=3H=3.78$ nm. Then

$$a_R=\sqrt{1.5876+0.0316}\ \text{nm}=1.27\ \text{nm},$$

$$\cos\alpha=\frac{1.5876-0.0158}{1.5876+0.0316}=0.9707,\qquad \alpha=13.9^\circ .$$

The small angle has a simple origin. The tips of $\mathbf t_1$ and $\mathbf t_2$ are separated by $|\mathbf a_1|=a$, so $\sin(\alpha/2)=a/(2a_R)$. A long block gives a long edge while this separation stays fixed, and the cell becomes a narrow needle along the stacking axis.

The volume of the primitive cell is unchanged when edges are subtracted from one another:

$$V_R=|\det(\mathbf t_1,\mathbf t_2,\mathbf t_3)|
=|\det(\mathbf a_1,\mathbf a_2,\mathbf t_3)|
=\frac{\sqrt3}{2}a^2H=0.104\ \text{nm}^3 .$$

The hexagonal cell has height $3H$ and volume $0.311$ nm$^3$, three times as large. It contains 15 SiC units, and the primitive cell contains five. The tripling thus lengthens the conventional cell but does not enlarge the primitive one beyond a single block.

## 10. A diffraction signature

Denote a reflection in the hexagonal cell by the integers $(i\,j\,l)$. In fractions of that cell's edges, $\mathbf t_1=(2/3,1/3,1/3)$. The three blocks therefore scatter with successive phase differences

$$\varphi=\frac{2\pi}{3}(2i+j+l),$$

and the total amplitude is that of one block multiplied by $1+e^{\mathrm i\varphi}+e^{2\mathrm i\varphi}$, where $\mathrm i$ is the imaginary unit. This factor equals 3 if $2i+j+l$ is divisible by three and vanishes otherwise. Subtracting $3i$ does not affect divisibility, so reflections require

$$-i+j+l=3n$$

with $n$ an integer. For $(1\,0\,l)$ the permitted values between $-7$ and $7$ are $l=-5,-2,1,4,7$. A direct sum over the 30 atoms, weighted by their electron numbers 14 and 6, gives nonzero amplitudes at exactly these values in that range.

A domain turned by $180^\circ$ about the stacking axis has $i,j$ replaced by $-i,-j$, and its condition is $i-j+l=3n$. A specimen containing both orientations can show both sets. For $(1\,0\,l)$ the two domains together permit every $l$ not divisible by three, and only the values divisible by three are still missing.

## 11. Real material and the limits of the rule

The values of $a$ and $h$ used here are typical of SiC, and the resulting $c$ of roughly 3.8 nm is of the size known for 15R. The 4H polytype is used for SiC power devices, and 15R can occur as an unwanted inclusion during crystal growth. The closure rule identifies the period of a given sequence; it does not say which sequence is stable or will grow.

Several departures from the model change the dimensions but not the closure:

- **Height ratio.** With $a$ fixed, the ideal value $h=a\sqrt{2/3}=0.2515$ nm gives $c=3.772$ nm, about 0.2% below the value used here.
- **Temperature.** A rough expansion coefficient of $4\times10^{-6}$ K$^{-1}$ gives a strain of 0.08% between 300 and 500 K, and $c$ grows by about 0.003 nm. Equal expansion of $a$ and $h$ leaves $\alpha$ unchanged. If one expands by this strain and the other is held fixed, $\alpha$ changes by at most about $0.01^\circ$.
- **Unequal spacings.** If the bilayer spacings vary but repeat with every block, a translation $\mathbf s+H\hat{\mathbf z}$ remains, with $H$ now the sum of the five spacings. A trial with changes of up to 1% in the spacings, chosen to leave their sum unchanged, kept both this translation and the threefold axis.

A stacking error is different in kind. Reversing one plus step in the 15-step sequence changes the net count from 3 to 1; reversing one minus step changes it to 5. Neither is divisible by three, so a single reversal at any of the 15 places destroys closure. All bilayers above the error are displaced into another of the three positions.

More generally, if $f_+$ plus steps and $f_-$ minus steps are reversed, the net count becomes $3-2f_++2f_-$. The top returns to its original position class if $f_+-f_-$ is divisible by three. One reversal of each kind therefore restores the alignment of the ends, although the sequence between them is no longer that of 15R, since two changes cannot alter all three blocks alike. Alignment of the ends is a weaker property than periodicity, which requires the signs themselves to repeat.

The main numerical results for the example appear in the output below; intermediate values follow from them by the arithmetic shown.

## Calculated quantities

```
Symbols up to 9 bilayers closing in one block: 79
Symbols up to 9 bilayers needing three blocks: 166
Polytypes: symbol, N, D, vertical period and lattice type
  11 2 0 2H
  22 4 0 4H
  33 6 0 6H
  21 3 1 9R
  32 5 1 15R
  43 7 1 21R
  3332 11 1 33R
Repeated symbol 323232: D = 3 ; shortest translation = 5 bilayers
Bilayer positions for 32, closing one included: ABCACBCABACABCBA
Translations of 32 (bilayers): [5, 10, 15]
Vertical translations of 32 (bilayers): [15]
Input a = 0.308 nm (rough)
Input bilayer height h = 0.252 nm (rough)
Sideways step |s| = 0.1778 nm
Vertical Si-C bond = 0.1890 nm
Slanted Si-C bond = 0.1887 nm
Si-C distance for zero sideways step = 0.0630 nm
Si neighbours of each C: 4
Block height 5h = 1.260 nm
Hexagonal cell height c = 3.780 nm
Rhombohedral edge a_R = 1.2725 nm
Rhombohedral angle alpha = 13.902 degrees
Hexagonal cell volume = 0.31054 nm^3
Primitive cell volume = 0.10351 nm^3
SiC units in primitive cell = 5
3C angle at ideal h/a = 60.000 degrees
Visible 1 0 l reflections, l from -7 to 7: [-5, -2, 1, 4, 7]
Ideal bilayer height = 0.2515 nm
Cell height at ideal h/a = 3.772 nm
Angle alpha at ideal h/a = 13.931 degrees
Heating from 300 K to 500 K
Rough expansion coefficient = 4.0e-06 1/K
Thermal strain = 0.080 percent
Thermal change of c = 0.0030 nm
Largest thermal change of alpha = 0.0110 degrees
Largest trial spacing change = 1.0 percent
Single reversed steps that break closure: 15 of 15
```
